# Thickness fluctuations and direct tunnelling through a thin silica film: a program that tests the result

```python
# Result under test: for a Gaussian oxide thickness d (mean d0, rms sigma),
#   mean(exp(-2 kappa d)) / exp(-2 kappa d0) = exp(2 kappa^2 sigma^2),
# which is close to 2 for kappa = 5.9 /nm and sigma = 0.1 nm.
# kappa: amplitude decay constant in the oxide (1/nm); lengths in nm,
# energies in eV, masses in electron masses.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.stats import norm

kappa, sigma, d0 = 5.9, 0.1, 1.5
barrier, mass_oxide, mass_silicon = 3.15, 0.42, 0.92
energy_silicon = 0.1      # electron energy above the silicon band edge
voltage = 1.0             # voltage drop across the oxide
corr_length = 2.0         # lateral correlation length of the roughness


def enhancement(k, s):
    return np.exp(2 * k**2 * s**2)


def gaussian_average(func, s=sigma, low=-10.0, high=10.0):
    """Average of func(d) over the Gaussian cut at low*s and high*s."""
    def integrate(g):
        return quad(g, low, high, epsabs=0, epsrel=1e-10, limit=200)[0]
    top = integrate(lambda t: func(d0 + s * t) * np.exp(-t * t / 2))
    return top / integrate(lambda t: np.exp(-t * t / 2))


def transmission(d):
    return np.exp(-2 * kappa * d)


# Main result: direct quadrature against the closed form
flat = transmission(d0)
mean = gaussian_average(transmission)
ratio = mean / flat
R = enhancement(kappa, sigma)
assert abs(ratio / R - 1) < 1e-8
assert abs(ratio - 2) < 0.02
sigma_double = brentq(
    lambda s: gaussian_average(transmission, s) / flat - 2, 0.05, 0.15)
assert abs(sigma_double - np.sqrt(np.log(2) / 2) / kappa) < 1e-7

# Thickness seen by the transmitted electrons
favoured = gaussian_average(lambda d: d * transmission(d)) / mean
assert abs(favoured - (d0 - 2 * kappa * sigma**2)) < 1e-8
equivalent = -np.log(mean) / (2 * kappa)
assert abs(equivalent - (d0 - kappa * sigma**2)) < 1e-8


def share_thinner(limit):
    """Share of the transmission through places thinner than limit."""
    part = quad(lambda d: transmission(d) * norm.pdf(d, d0, sigma),
                d0 - 10 * sigma, limit, epsabs=0, epsrel=1e-10)[0]
    return part / mean


half_limit = brentq(lambda d: share_thinner(d) - 0.5, d0 - 0.3, d0 + 0.1)
half_area = norm.cdf(half_limit, d0, sigma)
assert abs(half_area - norm.cdf(-2 * kappa * sigma)) < 1e-6

# Two rough interfaces, averaged over both heights
nodes, weights = np.polynomial.hermite_e.hermegauss(40)
weights = weights / weights.sum()


def two_interfaces(rho):
    a, b = np.meshgrid(nodes, nodes, indexing="ij")
    lower = sigma * a
    upper = sigma * (rho * a + np.sqrt(1 - rho**2) * b)
    return np.sum(np.outer(weights, weights)
                  * np.exp(-2 * kappa * (upper - lower)))


for rho in (0.0, 0.5, -0.4):
    total_rms = sigma * np.sqrt(2 - 2 * rho)
    assert abs(two_interfaces(rho) / enhancement(kappa, total_rms) - 1) < 1e-8
independent = two_interfaces(0.0)

# Physical scale of kappa, and the full wave matching at the barrier
hbar2_2m = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2
kappa_model = np.sqrt(mass_oxide * barrier / hbar2_2m)
assert abs(kappa_model - kappa) < 0.05
k_si = np.sqrt(mass_silicon * energy_silicon / hbar2_2m)


def matched_transmission(d):
    """Solve for reflected, two barrier, and transmitted amplitudes."""
    f = np.exp(-kappa * d)
    v, w = 1j * k_si / mass_silicon, kappa / mass_oxide
    matrix = np.array([[1, -1, -f, 0],
                       [-v, w, -w * f, 0],
                       [0, f, 1, -1],
                       [0, -w * f, w, -v]], dtype=complex)
    source = np.array([-1, -v, 0, 0], dtype=complex)
    return abs(np.linalg.solve(matrix, source)[3])**2


grid = np.linspace(d0 - 8 * sigma, d0 + 8 * sigma, 801)
matched = np.array([matched_transmission(d) for d in grid])
matched_flat = matched_transmission(d0)
matched_ratio = simpson(matched * norm.pdf(grid, d0, sigma),
                        x=grid) / matched_flat
assert abs(matched_ratio / R - 1) < 1e-5
prefactor = matched_flat / flat

# Bias: WKB exponent of the tilted barrier at fixed voltage drop
def tilted_exponent(d):
    return 2 * kappa * quad(
        lambda z: np.sqrt(1 - voltage * z / (d * barrier)), 0, d)[0]


kappa_bias = kappa * (2 / 3) * (barrier**1.5 - (barrier - voltage)**1.5) / (
    voltage * np.sqrt(barrier))
bias_ratio = sum(w * np.exp(tilted_exponent(d0)
                            - tilted_exponent(d0 + sigma * t))
                 for t, w in zip(nodes, weights) if abs(t) < 10)
assert abs(bias_ratio / enhancement(kappa_bias, sigma) - 1) < 1e-6
field = voltage / (d0 * 1e-7) / 1e6     # MV/cm

# Shape of the thickness distribution
cut_ratio = gaussian_average(transmission, low=-3, high=3) / flat
two_level = (transmission(d0 - sigma) + transmission(d0 + sigma)) / 2 / flat
assert abs(two_level - np.cosh(2 * kappa * sigma)) < 1e-10
assert two_level < cut_ratio < R
negative_share = norm.cdf(0, favoured, sigma)
assert negative_share < 1e-20

# Lateral spreading of the wave below the barrier top
spread = np.sqrt(2 * d0 / kappa)


def pair_average(r):
    return np.exp((kappa * sigma)**2 * (1 + np.exp(-(r / corr_length)**2)))


ridge_estimate = quad(lambda r: pair_average(r) * norm.pdf(r, 0, spread),
                      -10 * spread, 10 * spread)[0]
area_estimate = quad(lambda r: pair_average(r) * r / spread**2
                     * np.exp(-r * r / (2 * spread**2)), 0, 10 * spread)[0]

# Direct solution above random ridges: the wave equals 1 on z = h(x) and
# is a sum of exp(i q x - sqrt(kappa^2 + q^2) z) inside the oxide.
rng = np.random.default_rng(7)
points, period, batch = 64, 32.0, 250
x = np.arange(points) * period / points
q = 2 * np.pi * np.fft.fftfreq(points, period / points)
decay = np.sqrt(kappa**2 + q**2)
distance = np.minimum(x, period - x)
spectrum = np.fft.fft(sigma**2 * np.exp(-(distance / corr_length)**2)).real
spectrum = np.clip(spectrum, 0, None)
phases = np.exp(1j * np.outer(x, q))
spread_sum = local_sum = 0.0
for _ in range(8):
    noise = np.fft.fft(rng.standard_normal((batch, points)), axis=1)
    h = np.fft.ifft(np.sqrt(spectrum) * noise, axis=1).real
    waves = phases * np.exp(-h[:, :, None] * decay)
    ones = np.ones((batch, points, 1), dtype=complex)
    amplitudes = np.linalg.solve(waves, ones)[:, :, 0]
    spread_sum += np.sum(abs(amplitudes)**2
                         * np.exp(-2 * (decay - kappa) * d0))
    local_sum += np.sum(np.mean(np.exp(2 * kappa * h), axis=1))
solved_reduction = spread_sum / local_sum
ridge_reduction = ridge_estimate / R
mean_square_slope = 2 * sigma**2 / corr_length**2
# The estimate drops terms of a few times the mean square slope.
assert abs(solved_reduction - ridge_reduction) < 3 * mean_square_slope
assert solved_reduction < 0.985

# Sensitivity to the decay constant and to thermal energy
thermal = const.k * 300 / const.e
kappa_thermal = kappa * np.sqrt(1 - thermal / barrier)

print("INPUTS (rough typical values for a thin gate oxide)")
print(f"decay constant kappa = {kappa:.1f} /nm")
print(f"thickness rms sigma = {sigma:.2f} nm")
print(f"mean thickness d0 = {d0:.2f} nm")
print(f"barrier height above the electron energy = {barrier:.2f} eV")
print(f"oxide mass = {mass_oxide:.2f} electron masses")
print(f"kappa from barrier and mass = {kappa_model:.3f} /nm")
print("MAIN RESULT")
print(f"kappa*sigma = {kappa * sigma:.3f} (no unit)")
print(f"exponent 2 kappa^2 sigma^2 = {2 * (kappa * sigma)**2:.4f} (no unit)")
print(f"exp(-2 kappa d0) = {flat:.3e} (no unit)")
print(f"mean of exp(-2 kappa d) = {mean:.3e} (no unit)")
print(f"ratio by quadrature = {ratio:.4f} (no unit)")
print(f"ratio by formula = {R:.4f} (no unit)")
print(f"second-order expansion = {1 + 2 * (kappa * sigma)**2:.4f} (no unit)")
print(f"sigma for exact doubling = {sigma_double:.5f} nm")
print("WHERE THE ELECTRONS PASS")
print(f"mean thickness seen by them = {favoured:.3f} nm")
print(f"equivalent uniform thickness = {equivalent:.3f} nm")
print(f"area carrying half of transmission = {100 * half_area:.1f} %")
print(f"ratio, two independent interfaces = {independent:.3f} (no unit)")
print("WAVE MATCHING AT THE BARRIER")
print(f"silicon mass = {mass_silicon:.2f} electron masses")
print(f"electron energy in silicon = {energy_silicon:.2f} eV")
print(f"prefactor C = {prefactor:.3f} (no unit)")
print(f"ratio with full matching = {matched_ratio:.4f} (no unit)")
print("NEGLECTED EFFECTS")
print(f"voltage drop = {voltage:.1f} V")
print(f"oxide field = {field:.2f} MV/cm")
print(f"kappa averaged over tilted barrier = {kappa_bias:.3f} /nm")
print(f"ratio under bias = {bias_ratio:.3f} (no unit)")
print(f"ratio, Gaussian cut at 3 sigma = {cut_ratio:.3f} (no unit)")
print(f"ratio, two thicknesses d0 +- sigma = {two_level:.3f} (no unit)")
print(f"share from negative thickness = {negative_share:.1e} (no unit)")
print(f"lateral correlation length = {corr_length:.1f} nm")
print(f"lateral spread sqrt(2 d0/kappa) = {spread:.3f} nm")
print(f"mean square slope = {mean_square_slope:.4f} (no unit)")
print(f"ridges: reduction, estimate = {ridge_reduction:.3f} (no unit)")
print(f"ridges: reduction, solved = {solved_reduction:.3f} (no unit)")
print(f"ratio, estimate for spreading in the oxide alone = {area_estimate:.3f} (no unit)")
print(f"ratio, kappa 10 % lower = {enhancement(0.9 * kappa, sigma):.3f} (no unit)")
print(f"ratio, kappa 10 % higher = {enhancement(1.1 * kappa, sigma):.3f} (no unit)")
print(f"thermal energy at 300 K = {thermal:.4f} eV")
print(f"ratio, electron kT higher = {enhancement(kappa_thermal, sigma):.3f} (no unit)")
print("every check passed")
```

Running it gives:

```
INPUTS (rough typical values for a thin gate oxide)
decay constant kappa = 5.9 /nm
thickness rms sigma = 0.10 nm
mean thickness d0 = 1.50 nm
barrier height above the electron energy = 3.15 eV
oxide mass = 0.42 electron masses
kappa from barrier and mass = 5.893 /nm
MAIN RESULT
kappa*sigma = 0.590 (no unit)
exponent 2 kappa^2 sigma^2 = 0.6962 (no unit)
exp(-2 kappa d0) = 2.056e-08 (no unit)
mean of exp(-2 kappa d) = 4.124e-08 (no unit)
ratio by quadrature = 2.0061 (no unit)
ratio by formula = 2.0061 (no unit)
second-order expansion = 1.6962 (no unit)
sigma for exact doubling = 0.09978 nm
WHERE THE ELECTRONS PASS
mean thickness seen by them = 1.382 nm
equivalent uniform thickness = 1.441 nm
area carrying half of transmission = 11.9 %
ratio, two independent interfaces = 4.024 (no unit)
WAVE MATCHING AT THE BARRIER
silicon mass = 0.92 electron masses
electron energy in silicon = 0.10 eV
prefactor C = 0.225 (no unit)
ratio with full matching = 2.0061 (no unit)
NEGLECTED EFFECTS
voltage drop = 1.0 V
oxide field = 6.67 MV/cm
kappa averaged over tilted barrier = 5.403 /nm
ratio under bias = 1.793 (no unit)
ratio, Gaussian cut at 3 sigma = 1.942 (no unit)
ratio, two thicknesses d0 +- sigma = 1.781 (no unit)
share from negative thickness = 9.7e-44 (no unit)
lateral correlation length = 2.0 nm
lateral spread sqrt(2 d0/kappa) = 0.713 nm
mean square slope = 0.0050 (no unit)
ridges: reduction, estimate = 0.964 (no unit)
ridges: reduction, solved = 0.972 (no unit)
ratio, estimate for spreading in the oxide alone = 1.872 (no unit)
ratio, kappa 10 % lower = 1.758 (no unit)
ratio, kappa 10 % higher = 2.322 (no unit)
thermal energy at 300 K = 0.0259 eV
ratio, electron kT higher = 1.995 (no unit)
every check passed
```
